# Frozen-planet states: the radial well and the alignment of two electrons: a program that tests the result

```python
"""
Result under test: an inner electron in the highest Stark state of level N,
stretched towards an outer electron at distance R, gives the outer electron a
radial well; alignment of the two is kept by the joint motion, not by a static cloud.
Large-N closed forms, first order in the repulsion (atomic units, a = N^2/Z):
  R0 = 2a/(1-Z^(-2/3)),  depth = (t-1)^2 (t+2)/(2a) with t = Z^(1/3),
  radial frequency^2 = 3 N^2 Z^(2/3)/R0^4,  bending frequency = half the radial one.
Z: nuclear charge; U(R): inner energy with outer electron fixed, minus Z/R.
l, phi: angular momentum and misalignment angle of the inner ellipse.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigvalsh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_genlaguerre, eval_laguerre, eval_legendre, gammaln

Z, N, N_SMALL = 2.0, 20, 6
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------- two-centre problem in prolate spheroidal coordinates ----------
NXI = 24
xq, wq = np.polynomial.laguerre.laggauss(40)
lag = np.array([eval_laguerre(n, xq) for n in range(NXI)])
dlag = np.array([-0.5 * lag[n] - (eval_genlaguerre(n - 1, 1, xq) if n else 0.0)
                 for n in range(NXI)])
K1 = (dlag * wq * xq) @ dlag.T
K2 = (dlag * wq * xq**2) @ dlag.T
X1 = (lag * wq * xq) @ lag.T
X2 = (lag * wq * xq**2) @ lag.T
eta_cache = {}


def eta_matrices(size):
    if size not in eta_cache:
        n = np.arange(1, size + 2)
        b = n / np.sqrt(4.0 * n**2 - 1)
        T = np.diag(b, 1) + np.diag(b, -1)
        k = np.arange(size)
        eta_cache[size] = (np.diag(k * (k + 1.0)), T[:size, :size],
                           (T @ T)[:size, :size])
    return eta_cache[size]


def inner_energy(R, level, n_eta, n_xi):
    """Inner electron between charge Z and a fixed electron at distance R."""
    D, T, T2 = eta_matrices(60 + 6 * level)
    q = Z - 1

    def mismatch(E):
        p = R * math.sqrt(-E / 2)
        ang = eigvalsh(-D + p * p * T2 - R * (Z + 1) * T)[-1 - n_eta]
        M = (-(4 * p * K1 + K2) + (R * q - p * p) * np.eye(NXI)
             + (R * q / (2 * p) - p) * X1 - X2 / 4)
        return ang + eigvalsh(M)[-1 - n_xi]

    E0 = -Z**2 / (2 * level**2)
    return brentq(mismatch, 1.3 * E0, 0.05 * E0, xtol=1e-13, rtol=1e-12)


def outer_potential(R, level):
    return inner_energy(R, level, level - 1, 0) - Z / R


def analyse_well(level):
    """Minimum, inner barrier and radial levels (hard wall at the barrier top)."""
    s = level**2
    y = np.linspace(0.5, 10, 100)
    V = np.array([outer_potential(v * s, level) for v in y])
    wells = [i for i in range(1, len(y) - 1) if V[i] < V[i-1] and V[i] < V[i+1]]
    assert len(wells) == 1
    i = wells[0]
    j = int(np.argmax(V[:i]))
    assert j > 0
    low = minimize_scalar(lambda v: s * outer_potential(v * s, level),
                          bounds=(y[i-1], y[i+1]), method="bounded",
                          options={"xatol": 1e-5})
    high = minimize_scalar(lambda v: -s * outer_potential(v * s, level),
                           bounds=(y[j-1], y[j+1]), method="bounded",
                           options={"xatol": 1e-4})
    R_bar = high.x * s
    Ro = np.linspace(R_bar, y[-1] * s, 1202)[1:-1]
    h = Ro[1] - Ro[0]
    lev, wave = eigh_tridiagonal(1 / h**2 + CubicSpline(y * s, V)(Ro),
                                 np.full(len(Ro) - 1, -0.5 / h**2),
                                 select="i", select_range=(0, 1))
    prob = wave[:, 0]**2
    mean = float(prob @ Ro)
    std = math.sqrt(float(prob @ (Ro - mean)**2))
    return low.x * s, low.fun / s, R_bar, -high.fun / s, lev, mean, std


E_N = -Z**2 / (2 * N**2)
R_min, U_min, R_bar, U_bar, lev, R_mean, R_std = analyse_well(N)
assert U_min < E_N and lev[0] < min(U_bar, E_N)
# At N = 6 the fixed-electron curve holds no level below its inner barrier. This is
# a limit of the model: the outer electron's rotation, left out here, raises the
# barrier enough for a level to fit.
R6, U6, Rb6, Ub6, lev6, _, _ = analyse_well(N_SMALL)
assert Ub6 > U6 and lev6[0] > Ub6

# Control: lowest Stark state, charge pointing away, gives no well.
Rc = np.linspace(1.5, 8, 14) * N_SMALL**2
U_low = np.array([inner_energy(R, N_SMALL, 0, N_SMALL - 1) - Z / R for R in Rc])
assert np.all(np.diff(U_low) > 0)

# ---------- independent check: spherical one-centre basis ----------
LMAX, NR = 13, 18
kap = Z / N_SMALL
g1, w1 = np.polynomial.legendre.leggauss(100)
g2, w2 = np.polynomial.legendre.leggauss(160)
r = np.concatenate([R6 * (g1 + 1) / 2, R6 + 200 * (g2 + 1)])
w = np.concatenate([R6 * w1 / 2, 200 * w2])
x = 2 * kap * r
u, du = [], []
for l in range(LMAX + 1):
    ul, dl = [], []
    for n in range(NR):
        pref = math.sqrt(2 * kap) * np.exp((l + 1) * np.log(x) - x / 2
                - 0.5 * (gammaln(n + 2*l + 3) - gammaln(n + 1)))
        L = eval_genlaguerre(n, 2*l + 2, x)
        dL = -eval_genlaguerre(n - 1, 2*l + 3, x) if n else 0 * x
        ul.append(pref * L)
        dl.append(2 * kap * pref * (((l + 1) / x - 0.5) * L + dL))
    u.append(np.array(ul))
    du.append(np.array(dl))
ga, wa = np.polynomial.legendre.leggauss(40)
P = np.array([eval_legendre(k, ga) for k in range(2 * LMAX + 1)])
small, large = np.minimum(r, R6), np.maximum(r, R6)
poles = np.array([(small / large)**k / large for k in range(2 * LMAX + 1)])
dim = (LMAX + 1) * NR
H, S, Zop = np.zeros((dim, dim)), np.zeros((dim, dim)), np.zeros((dim, dim))
for l in range(LMAX + 1):
    for m in range(LMAX + 1):
        A, B = slice(l * NR, (l + 1) * NR), slice(m * NR, (m + 1) * NR)
        gaunt = math.sqrt((2*l + 1) * (2*m + 1)) / 2 * (P @ (wa * P[l] * P[m]))
        H[A, B] = (u[l] * w * (gaunt @ poles)) @ u[m].T
        Zop[A, B] = gaunt[1] * (u[l] * w * r) @ u[m].T
        if l == m:
            S[A, B] = (u[l] * w) @ u[l].T
            H[A, B] += 0.5 * (du[l] * w) @ du[l].T
            H[A, B] += (u[l] * w * (l * (l + 1) / (2 * r**2) - Z / r)) @ u[l].T
vals, vecs = eigh(H, S)
E_in6 = U6 + Z / R6
top = int(np.argmin(abs(vals - E_in6)))
z_mean = float(vecs[:, top] @ Zop @ vecs[:, top])
z_stark = 3 * N_SMALL * (N_SMALL - 1) / (2 * Z)
assert abs(vals[top] - E_in6) < 1e-6
assert top == N_SMALL * (N_SMALL + 1) // 2 - 1   # highest m=0 state of its manifold
assert abs(z_mean / z_stark - 1) < 0.15

# ---------- ellipse averages against closed forms (scaled units, N=1) ----------
ang = 2 * np.pi * np.arange(800) / 800


def ellipse_average(R, charge, l=0.0, phi=0.0):
    a, e = 1 / charge, math.sqrt(1 - l * l)
    xe, ye = a * (e - np.cos(ang)), a * l * np.sin(ang)
    xr = xe * math.cos(phi) - ye * math.sin(phi)
    yr = xe * math.sin(phi) + ye * math.cos(phi)
    return float(np.mean((1 - e * np.cos(ang)) / np.hypot(R - xr, yr)))


for charge in (1.5, 2.0, 4.0):
    a, t = 1 / charge, charge**(1 / 3)
    R0c = 2 * a / (1 - charge**(-2 / 3))
    fun = lambda R: ellipse_average(R, charge) - charge / R
    found = minimize_scalar(fun, bounds=(0.7 * R0c, 1.6 * R0c), method="bounded",
                            options={"xatol": 1e-8})
    assert abs(found.x / R0c - 1) < 1e-4
    assert abs(found.fun + (t - 1)**2 * (t + 2) / (2 * a)) < 1e-8
    step = 1e-3 * R0c
    curv = (fun(R0c + step) - 2 * fun(R0c) + fun(R0c - step)) / step**2
    assert abs(curv / (3 * charge**(2 / 3) / R0c**4) - 1) < 1e-3
    for R in (R0c, 1.5 * R0c):
        q = 1 - 2 * a / R
        F = q**-1.5 / R**2
        F_num = -(ellipse_average(R + 1e-4, charge)
                  - ellipse_average(R - 1e-4, charge)) / 2e-4
        base = ellipse_average(R, charge)
        c_l = (ellipse_average(R, charge, l=0.01) - base) / 1e-4
        c_phi = (ellipse_average(R, charge, phi=0.01) - base) / 1e-4
        assert abs(F_num / F - 1) < 1e-5
        assert abs(c_l / (-0.75 * a * F) - 1) < 3e-3
        assert abs(c_phi / (-0.75 * a * F / q) - 1) < 3e-3
# With nuclear charge 1 the averaged potential only repels.
Rh = np.linspace(2.2, 30, 60)
U_h = np.array([ellipse_average(R, 1.0) - 1 / R for R in Rh])
assert np.all(np.diff(U_h) < 0) and np.all(U_h > 0)

a = 1 / Z
R0 = 2 * a / (1 - Z**(-2 / 3))
depth0 = (Z**(1 / 3) - 1)**2 * (Z**(1 / 3) + 2) / (2 * a)
c_l0 = (ellipse_average(R0, Z, l=0.01) - ellipse_average(R0, Z)) / 1e-4
c_phi0 = (ellipse_average(R0, Z, phi=0.01) - ellipse_average(R0, Z)) / 1e-4
c_total = c_l0 + 1 / (2 * R0**2)
assert c_phi0 < 0 and c_total < 0
assert abs(c_total * 4 * R0**2 + 1) < 0.01
w_r0 = math.sqrt(3 * Z**(2 / 3)) / R0**2
w_b0 = 2 * math.sqrt(c_total * c_phi0)
assert abs(2 * w_b0 / w_r0 - 1) < 0.01

# ---------- classical adiabatic well at fixed inner action (N=1) ----------
gq, gw = np.polynomial.legendre.leggauss(80)
alpha, walpha = np.pi / 4 * (gq + 1), np.pi / 4 * gw


def turning_point(E, R):
    b = -E * R + Z + 1
    return (b - math.sqrt(b * b + 4 * E * Z * R)) / (-2 * E)


def action(E, R):
    xt = turning_point(E, R)
    xx = xt * np.sin(alpha)**2
    mom = np.sqrt(np.maximum(0, 2 * (E + Z / xx - 1 / (R - xx))))
    return float(walpha @ (mom * 2 * xt * np.sin(alpha) * np.cos(alpha))) / np.pi


def classical_inner(R):
    return brentq(lambda E: action(E, R) - 1, -Z**2 / 2, -0.1, xtol=1e-13)


U_cl = lambda R: classical_inner(R) - Z / R
found = minimize_scalar(U_cl, bounds=(1.9, 5), method="bounded",
                        options={"xatol": 1e-7})
R_cl, u_cl = found.x, found.fun
w_cl = math.sqrt((U_cl(R_cl + .01) - 2 * u_cl + U_cl(R_cl - .01)) / 1e-4)
# Quantum energies at the same scaled distance; 1/N and 1/N^2 terms eliminated.
levels = (15, 30, 60)
u_n = [n**2 * outer_potential(R_cl * n**2, n) for n in levels]
u_inf = (u_n[0] - 6 * u_n[1] + 8 * u_n[2]) / 3
assert abs(u_inf - u_cl) < 0.001
depth_cl = -Z**2 / 2 - u_cl
assert abs(depth0 / depth_cl - 1) < 0.05

# ---------- full planar three-body trajectory, inner collision regularised ----------
R_start, phi_start = 1.01 * R_cl, 0.02
x_start = turning_point(classical_inner(R_start), R_start)
xo, yo = R_start * math.cos(phi_start), R_start * math.sin(phi_start)
E_tot = -Z / x_start - Z / R_start + 1 / math.hypot(x_start - xo, yo)


def motion(_, s):
    Q1, Q2, P1, P2, X, Y, px, py, _t = s.tolist()
    q2 = Q1 * Q1 + Q2 * Q2
    dx, dy = Q1 * Q1 - Q2 * Q2 - X, 2 * Q1 * Q2 - Y
    d, ro = math.hypot(dx, dy), math.hypot(X, Y)
    W = (px * px + py * py) / 2 - Z / ro + 1 / d - E_tot
    gx, gy = -dx / d**3, -dy / d**3
    return [P1 / 4, P2 / 4,
            -2 * Q1 * W - q2 * 2 * (gx * Q1 + gy * Q2),
            -2 * Q2 * W - q2 * 2 * (gy * Q1 - gx * Q2),
            q2 * px, q2 * py,
            -q2 * (gx * -1 + Z * X / ro**3) if False else q2 * (dx / d**3 * -1 - Z * X / ro**3),
            q2 * (-dy / d**3 - Z * Y / ro**3), q2]


tau_end = 2000.0
sol = solve_ivp(motion, (0, tau_end), [math.sqrt(x_start), 0, 0, 0, xo, yo, 0, 0, 0],
                method="DOP853", rtol=1e-11, atol=1e-12,
                t_eval=np.linspace(0, tau_end, 30001))
assert sol.success
Q1, Q2, P1, P2, X, Y, px, py, time = sol.y
x1, y1, q2, ro = Q1**2 - Q2**2, 2 * Q1 * Q2, Q1**2 + Q2**2, np.hypot(X, Y)
drift = np.max(abs((P1**2 + P2**2) / 8 - Z + q2 * ((px**2 + py**2) / 2 - Z / ro
               + 1 / np.hypot(x1 - X, y1 - Y) - E_tot)))
assert drift < 1e-6
far = q2 > 0.5
angle = np.abs(np.arctan2(x1 * Y - y1 * X, x1 * X + y1 * Y))[far]
angle_max = float(angle.max())
assert angle_max < 0.2 and ro.min() > 0.8 * R_cl and ro.max() < 1.2 * R_cl


def main_frequency(signal):
    tt = np.linspace(0, time[-1], 16384)
    y = np.interp(tt, time, signal)
    y = (y - y.mean()) * np.hanning(len(tt))
    spec = abs(np.fft.rfft(y, 16 * len(tt)))
    om = 2 * np.pi * np.fft.rfftfreq(16 * len(tt), tt[1] - tt[0])
    ok = (om > 0.03) & (om < 1.0)
    return float(om[ok][np.argmax(spec[ok])])


w_r = main_frequency(ro)
w_b = main_frequency(X * py - Y * px)
assert abs(w_r / w_cl - 1) < 0.03
assert abs(w_r / w_r0 - 1) < 0.05
assert abs(w_b / w_b0 - 1) < 0.20   # averaging is first order in the repulsion
assert 2 * w_b / w_r > 1.05         # the averaged 2:1 resonance is detuned

# ---------- results ----------
print(f"Nuclear charge Z = {Z:.0f}, main example N = {N}")
print(f"Threshold (inner level alone) = {E_N:.7f} hartree")
print("Two-centre quantum well, N = 20:")
print(f"  minimum at R = {R_min:.1f} bohr, U = {U_min:.7f} hartree")
print(f"  depth below threshold = {E_N-U_min:.7f} hartree")
print(f"  depth below threshold = {(E_N-U_min)*HARTREE_EV:.5f} eV")
print(f"  inner barrier at R = {R_bar:.1f} bohr, U = {U_bar:.7f} hartree")
print(f"  barrier top minus threshold = {U_bar-E_N:.7f} hartree")
print("Radial model, wall at barrier top, N = 20:")
print(f"  lowest level = {lev[0]:.7f} hartree")
print(f"  spacing to next level = {lev[1]-lev[0]:.7f} hartree")
print(f"  mean R = {R_mean:.1f} bohr, spread = {R_std:.1f} bohr")
print("Closed-form large-N well evaluated at N = 20:")
print(f"  R0 = {R0*N**2:.1f} bohr, depth = {depth0/N**2:.7f} hartree")
print(f"  radial frequency = {w_r0/N**3:.3e} hartree/hbar")
print(f"  bending frequency = {w_b0/N**3:.3e} hartree/hbar")
print("Small-N case, N = 6:")
print(f"  minimum at R = {R6:.2f} bohr, barrier at R = {Rb6:.2f} bohr")
print(f"  barrier above minimum = {Ub6-U6:.7f} hartree")
print(f"  wall-model level above minimum = {lev6[0]-U6:.7f} hartree")
print(f"  inner energy at minimum = {E_in6:.7f} hartree")
print(f"  spherical-basis value = {vals[top]:.7f} hartree")
print(f"  inner mean position towards outer = {z_mean:.2f} bohr")
print(f"  same for the pure Stark state = {z_stark:.2f} bohr")
print("Scaled to N = 1 (atomic units):")
print(f"  closed form: R0 = {R0:.4f}, depth = {depth0:.4f}")
print(f"  classical adiabatic: R = {R_cl:.4f}, depth = {depth_cl:.4f}")
for n, value in zip(levels, u_n):
    print(f"  quantum N={n} at that R/N^2: depth*N^2 = {-Z**2/2-value:.4f}")
print(f"  extrapolated to infinite N: {-Z**2/2-u_inf:.4f}")
print(f"  static-cloud coefficient of phi^2 = {c_phi0:.4f}")
print(f"  repulsion coefficient of l^2 = {c_l0:.4f}")
print(f"  outer rotation coefficient of l^2 = {1/(2*R0**2):.4f}")
print(f"  total coefficient of l^2 = {c_total:.4f}")
print(f"  averaged frequencies: radial {w_r0:.4f}, bending {w_b0:.4f}")
print(f"  classical adiabatic radial frequency = {w_cl:.4f}")
print("Three-body trajectory, scaled to N = 1:")
print(f"  starting misalignment = {phi_start:.3f} rad")
print(f"  duration = {time[-1]:.0f} atomic units of time")
print(f"  bending cycles covered = {time[-1]*w_b/(2*np.pi):.0f}")
print(f"  outer distance range = {ro.min():.3f} to {ro.max():.3f} bohr")
print(f"  largest angle (inner r > 0.5 bohr) = {angle_max:.3f} rad")
print(f"  frequencies: radial {w_r:.4f}, bending {w_b:.4f}")
print(f"  twice bending over radial = {2*w_b/w_r:.3f}")
print("success")
```

Output:

```
Nuclear charge Z = 2, main example N = 20
Threshold (inner level alone) = -0.0050000 hartree
Two-centre quantum well, N = 20:
  minimum at R = 961.8 bohr, U = -0.0056002 hartree
  depth below threshold = 0.0006002 hartree
  depth below threshold = 0.01633 eV
  inner barrier at R = 537.2 bohr, U = -0.0051907 hartree
  barrier top minus threshold = -0.0001907 hartree
Radial model, wall at barrier top, N = 20:
  lowest level = -0.0055801 hartree
  spacing to next level = 0.0000371 hartree
  mean R = 1004.4 bohr, spread = 114.3 bohr
Closed-form large-N well evaluated at N = 20:
  R0 = 1081.0 bohr, depth = 0.0005506 hartree
  radial frequency = 3.735e-05 hartree/hbar
  bending frequency = 1.868e-05 hartree/hbar
Small-N case, N = 6:
  minimum at R = 67.56 bohr, barrier at R = 47.63 bohr
  barrier above minimum = 0.0006029 hartree
  wall-model level above minimum = 0.0011222 hartree
  inner energy at minimum = -0.0339935 hartree
  spherical-basis value = -0.0339935 hartree
  inner mean position towards outer = 20.02 bohr
  same for the pure Stark state = 22.50 bohr
Scaled to N = 1 (atomic units):
  closed form: R0 = 2.7024, depth = 0.2202
  classical adiabatic: R = 2.5992, depth = 0.2247
  quantum N=15 at that R/N^2: depth*N^2 = 0.2427
  quantum N=30 at that R/N^2: depth*N^2 = 0.2339
  quantum N=60 at that R/N^2: depth*N^2 = 0.2294
  extrapolated to infinite N: 0.2247
  static-cloud coefficient of phi^2 = -0.1630
  repulsion coefficient of l^2 = -0.1027
  outer rotation coefficient of l^2 = 0.0685
  total coefficient of l^2 = -0.0342
  averaged frequencies: radial 0.2988, bending 0.1494
  classical adiabatic radial frequency = 0.3008
Three-body trajectory, scaled to N = 1:
  starting misalignment = 0.020 rad
  duration = 948 atomic units of time
  bending cycles covered = 26
  outer distance range = 2.568 to 2.635 bohr
  largest angle (inner r > 0.5 bohr) = 0.047 rad
  frequencies: radial 0.3011, bending 0.1707
  twice bending over radial = 1.133
success
```
